# Steady channel cracking of a film elastically identical to its substrate: a program that tests the result

```python
"""
Result under test: a crack channelling through a film of thickness h and tensile
stress s, on a substrate with the same elastic constants, has the steady energy
release rate  G_ss = Z s^2 h / E',  Z = pi F^2 / 2  (about 1.98),
E' = E/(1-nu^2).  F is the edge-crack factor in K = F s sqrt(pi a), with
ln F = -(1/pi) int_0^inf ln[1 - w^2/sinh^2(pi w/2)]/(1+w^2) dw.
The finite-element part uses units h = 1, s = 1, film E' = 1; x is the depth
below the free surface, y the distance from the crack plane.
"""
import numpy as np
from scipy.constants import e as elementary_charge
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.sparse import bmat, csr_matrix, kron
from scipy.sparse.linalg import splu


def plane_strain_constants(plane_modulus, nu):
    """Return c11, c12 and shear modulus for a given E/(1-nu^2)."""
    young = plane_modulus * (1 - nu**2)
    shear = young / (2 * (1 + nu))
    c12 = young * nu / ((1 + nu) * (1 - 2 * nu))
    return c12 + 2 * shear, c12, shear


# ---- Edge-crack factor from its integral formula ----
def log_integrand(w):
    return np.log1p(-(w / np.sinh(np.pi * w / 2))**2) / (1 + w**2)


log_integral = quad(log_integrand, 0, 20, epsabs=1e-12, limit=200)[0]
F = np.exp(-log_integral / np.pi)
Z = np.pi * F**2 / 2
mouth_formula = 2 * F / np.sqrt(1 - 4 / np.pi**2)


# ---- Stress-to-slope ratio of the quarter plane, from the elastic equations ----
def ratio_from_elasticity(lam, nu):
    """Fields r^lam (p, q) and r^(lam-1) (tau, sigma_theta); E' = 1."""
    c11, c12, shear = plane_strain_constants(1.0, nu)
    p, q, tau, hoop = np.eye(4, dtype=complex)
    dp = tau / shear - (lam - 1) * q
    dq = (hoop - c12 * lam * p) / c11 - p
    radial = c11 * lam * p + c12 * (p + dq)
    dtau = hoop - lam * radial
    dhoop = -(lam + 1) * tau
    transfer = expm(np.array([dp, dq, dtau, dhoop]) * np.pi / 2)
    # unit normal stress and no shear on the crack line, free side at 90 degrees
    start = np.linalg.solve(transfer[2:, :2], -transfer[2:, 3])
    return 1 / (lam * start[1])


ratio_error = 0.0
for lam, nu in [(0.5, 0.17), (0.7j, 0.3), (-0.4 + 0.9j, 0.25), (0.3 - 1.6j, 0.4)]:
    formula = (np.sin(np.pi * lam / 2)**2 - lam**2) / np.sin(np.pi * lam)
    error = abs(ratio_from_elasticity(lam, nu) / formula - 1)
    ratio_error = max(ratio_error, error)
assert ratio_error < 1e-8

# The even function to be factorized has no zero in the strip |Re lambda| < 0.95:
# its phase must not wind along the edge of the strip.
edge = 0.95 + 1j * np.linspace(-12, 12, 40001)
phase = np.unwrap(np.angle(1 - edge**2 / np.sin(np.pi * edge / 2)**2))
winding = (phase[-1] - phase[0]) / (2 * np.pi)
assert abs(winding) < 1e-3


# ---- Finite elements: biquadratic rectangles built from one-dimensional matrices ----
def line_matrices(breaks, weight):
    """Weighted integrals of N_i N_j, N_i' N_j' and N_i' N_j."""
    size = 2 * len(breaks) - 1
    mass, stiff, mixed = (np.zeros((size, size)) for _ in range(3))
    m = np.array([[4, 2, -1], [2, 16, 2], [-1, 2, 4]]) / 30
    k = np.array([[7, -8, 1], [-8, 16, -8], [1, -8, 7]]) / 3
    d = np.array([[-3, -4, 1], [4, 0, -4], [-1, 4, 3]]) / 6
    for i, length in enumerate(np.diff(breaks)):
        part = slice(2 * i, 2 * i + 3)
        mass[part, part] += weight[i] * length * m
        stiff[part, part] += weight[i] / length * k
        mixed[part, part] += weight[i] * d
    return csr_matrix(mass), csr_matrix(stiff), csr_matrix(mixed)


def solve_crack(depth, substrate_modulus=1.0, nu=0.17):
    """Crack to the given depth, unit pressure on its faces in the film (x < 1).

    Returns the half-opening area within the film, the half-opening at the mouth
    and the stress intensity factor read from the opening near the tip."""
    growth = 1.5
    inner = growth**np.arange(-22.0, 1.0)
    outer = growth**np.arange(-22.0, 13.0)
    x = np.r_[depth * (1 - inner), depth, 1.0, depth + outer]
    x = np.unique(np.round(x, 12))
    y = np.r_[0.0, outer]
    in_film = (x[1:] + x[:-1]) / 2 < 1
    film = plane_strain_constants(1.0, nu)
    substrate = plane_strain_constants(substrate_modulus, nu)
    c11, c12, shear = [np.where(in_film, f, b) for f, b in zip(film, substrate)]
    m11, s11, _ = line_matrices(x, c11)
    _, _, d12 = line_matrices(x, c12)
    msh, ssh, dsh = line_matrices(x, shear)
    my, sy, dy = line_matrices(y, np.ones(len(y) - 1))
    kuu = kron(s11, my) + kron(msh, sy)
    kvv = kron(ssh, my) + kron(m11, sy)
    kuv = kron(d12, dy.T) + kron(dsh.T, dy)
    stiffness = bmat([[kuu, kuv], [kuv.T, kvv]]).tocsr()

    nx, ny = 2 * len(x) - 1, 2 * len(y) - 1
    x_nodes = np.zeros(nx)
    x_nodes[::2] = x
    x_nodes[1::2] = (x[1:] + x[:-1]) / 2
    film_mass = line_matrices(x, in_film.astype(float))[0]
    pressure = np.asarray(film_mass.sum(axis=1)).ravel()
    face = nx * ny + np.arange(nx) * ny          # normal displacement at y = 0
    load = np.zeros(2 * nx * ny)
    load[face] = pressure
    free = np.ones(2 * nx * ny, dtype=bool)
    free[(nx - 1) * ny:nx * ny] = False          # no vertical motion of the base
    free[face[x_nodes > depth - 1e-9]] = False   # symmetry below the crack tip
    index = np.flatnonzero(free)
    factor = splu(stiffness[index][:, index].tocsc(),
                  permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
                  options=dict(SymmetricMode=True))
    motion = np.zeros(2 * nx * ny)
    motion[index] = factor.solve(load[index])
    opening = motion[face]

    distance = depth - x_nodes
    near = (distance > 0.005) & (distance < 0.05)
    fit = np.polyfit(distance[near], opening[near] / np.sqrt(distance[near]), 2)
    intensity = fit[-1] * np.sqrt(2 * np.pi) / 4
    return pressure @ opening, opening[0], intensity


Z_area, mouth_fem, K_fem = solve_crack(1.0)
F_fem = K_fem / np.sqrt(np.pi)
# tolerances: discretization and finite block; tip value also carries a fit error
assert abs(Z_area / Z - 1) < 3e-3
assert abs(mouth_fem / mouth_formula - 1) < 3e-3
assert abs(F_fem / F - 1) < 1e-2

# ---- Crack entering the unstressed substrate ----
depths = np.array([1.05, 1.10, 1.15, 1.20, 1.25])
deep = [solve_crack(depth) for depth in depths]
released = np.array([result[0] for result in deep])
G_energy = (released[4] - released[2]) / (depths[4] - depths[2])
G_tip = deep[3][2]**2
# tolerance: finite depth step in the energy derivative and fit of the tip opening
assert abs(G_energy / G_tip - 1) < 0.03
per_depth = released / depths
best = int(np.argmax(per_depth))
dip_factor = per_depth[best] / Z_area
assert dip_factor > 1      # an equally tough substrate does not hold the crack

# ---- Elastic mismatch; Z is always defined with the film modulus ----
soft_fraction = 0.90
Z_soft = solve_crack(1.0, substrate_modulus=1 / soft_fraction)[0]
soft_factor = Z_soft / Z_area / soft_fraction    # change of G at fixed stress
stiff_ratio = 20.0
Z_stiff = solve_crack(1.0, substrate_modulus=stiff_ratio)[0]
assert Z_stiff < Z_soft < Z_area

# ---- Worked example: rough values for deposited silica on fused silica ----
young, nu_film = 72e9, 0.17
stress, thickness, toughness = 200e6, 3e-6, 8.0
plane_modulus = young / (1 - nu_film**2)
G_unit = stress**2 * thickness / plane_modulus
G_steady = Z * G_unit
G_edge = np.pi * F**2 * G_unit
critical = toughness * plane_modulus / (Z * stress**2)

expansion_gap, heating = 0.5e-6, 375.0
thermal_stress = young / (1 - nu_film) * expansion_gap * heating
thermal_factor = (1 + thermal_stress / stress)**2
wet_fraction = 0.5
combined = critical * wet_fraction / (dip_factor * soft_factor * thermal_factor)

print("EDGE CRACK AND CHANNEL COEFFICIENT (dimensionless)")
print(f"integral in ln F = {log_integral:.6f}")
print(f"edge-crack factor F = {F:.6f}")
print(f"edge coefficient pi F^2 = {np.pi * F**2:.5f}")
print(f"channel coefficient Z = {Z:.5f}")
print(f"mouth half-opening, formula = {mouth_formula:.4f} s h/E'")
print("INDEPENDENT CHECKS (dimensionless)")
print(f"largest error of stress-slope ratio = {ratio_error:.1e}")
print(f"winding number on strip edge = {abs(winding):.4f}")
print(f"Z from finite-element opening area = {Z_area:.4f}")
print(f"mouth half-opening, finite elements = {mouth_fem:.4f} s h/E'")
print(f"F from finite-element tip opening = {F_fem:.4f}")
print(f"G at depth 1.20 h, energy slope = {G_energy:.3f} s^2 h/E'")
print(f"G at depth 1.20 h, tip field = {G_tip:.3f} s^2 h/E'")
print("EXAMPLE INPUTS (rough)")
print(f"Young modulus = {young / 1e9:.0f} GPa")
print(f"Poisson ratio = {nu_film:.2f}")
print(f"film stress = {stress / 1e6:.0f} MPa")
print(f"film thickness = {thickness * 1e6:.1f} um")
print(f"toughness, film and substrate = {toughness:.1f} J/m^2")
print("EXAMPLE RESULTS")
print(f"plane-strain modulus E' = {plane_modulus / 1e9:.2f} GPa")
print(f"s^2 h/E' = {G_unit:.3f} J/m^2")
print(f"steady channel G_ss = {G_steady:.3f} J/m^2")
print(f"G_ss converted = {G_steady / elementary_charge * 1e-18:.2f} eV/nm^2")
print(f"edge-crack G at the interface = {G_edge:.3f} J/m^2")
print(f"critical thickness = {critical * 1e6:.2f} um")
print("NEGLECTED EFFECTS")
for depth, value in zip(depths, per_depth):
    print(f"released energy per depth, a/h = {depth:.2f}: {value:.4f} s^2 h/E'")
print(f"best sampled depth a/h = {depths[best]:.2f}")
print(f"driving-force factor, substrate entry = {dip_factor:.3f}")
print(f"film/substrate modulus, softer film = {soft_fraction:.2f}")
print(f"Z for softer film = {Z_soft:.4f}")
print(f"G factor, softer film at fixed stress = {soft_factor:.3f}")
print(f"expansion difference (rough) = {expansion_gap * 1e6:.1f} ppm/K")
print(f"temperature rise = {heating:.0f} K")
print(f"thermal stress = {thermal_stress / 1e6:.1f} MPa")
print(f"G factor, adverse thermal stress = {thermal_factor:.3f}")
print(f"toughness fraction in moist air (rough) = {wet_fraction:.2f}")
print(f"critical thickness, fast fracture at that toughness = {critical * wet_fraction * 1e6:.2f} um")
print(f"critical thickness, four factors multiplied as if independent = {combined * 1e6:.2f} um")
print(f"substrate/film modulus, stiff case = {stiff_ratio:.0f}")
print(f"Z for stiff substrate = {Z_stiff:.3f}")
print("no test failed")
```

Running it gives:

```
EDGE CRACK AND CHANNEL COEFFICIENT (dimensionless)
integral in ln F = -0.360300
edge-crack factor F = 1.121522
edge coefficient pi F^2 = 3.95153
channel coefficient Z = 1.97577
mouth half-opening, formula = 2.9086 s h/E'
INDEPENDENT CHECKS (dimensionless)
largest error of stress-slope ratio = 1.7e-15
winding number on strip edge = 0.0000
Z from finite-element opening area = 1.9755
mouth half-opening, finite elements = 2.9084 s h/E'
F from finite-element tip opening = 1.1203
G at depth 1.20 h, energy slope = 2.080 s^2 h/E'
G at depth 1.20 h, tip field = 2.070 s^2 h/E'
EXAMPLE INPUTS (rough)
Young modulus = 72 GPa
Poisson ratio = 0.17
film stress = 200 MPa
film thickness = 3.0 um
toughness, film and substrate = 8.0 J/m^2
EXAMPLE RESULTS
plane-strain modulus E' = 74.14 GPa
s^2 h/E' = 1.619 J/m^2
steady channel G_ss = 3.198 J/m^2
G_ss converted = 19.96 eV/nm^2
edge-crack G at the interface = 6.396 J/m^2
critical thickness = 7.51 um
NEGLECTED EFFECTS
released energy per depth, a/h = 1.05: 2.0315 s^2 h/E'
released energy per depth, a/h = 1.10: 2.0585 s^2 h/E'
released energy per depth, a/h = 1.15: 2.0711 s^2 h/E'
released energy per depth, a/h = 1.20: 2.0747 s^2 h/E'
released energy per depth, a/h = 1.25: 2.0718 s^2 h/E'
best sampled depth a/h = 1.20
driving-force factor, substrate entry = 1.050
film/substrate modulus, softer film = 0.90
Z for softer film = 1.8937
G factor, softer film at fixed stress = 1.065
expansion difference (rough) = 0.5 ppm/K
temperature rise = 375 K
thermal stress = 16.3 MPa
G factor, adverse thermal stress = 1.169
toughness fraction in moist air (rough) = 0.50
critical thickness, fast fracture at that toughness = 3.75 um
critical thickness, four factors multiplied as if independent = 2.87 um
substrate/film modulus, stiff case = 20
Z for stiff substrate = 1.065
no test failed
```
